# Low-temperature resistivity of a spin-half Kondo impurity from Fermi-liquid phase shifts: a numerical check

```python
"""
Result under test: the impurity resistivity of a spin-half Kondo impurity is
    rho(T)/rho(0) = 1 - (pi^4/16) (T/T_K)^2      for T << T_K,
with T_K defined by chi = (g mu_B)^2 / (4 k_B T_K).
Symbols: alpha = energy slope of the phase shift at the Fermi level,
Delta_qp = 1/alpha = half width at half maximum of the quasiparticle
resonance, taken as Lorentzian and without collisions, U_qp = quasiparticle
interaction on the resonance (the Kondo limit requires U_qp = pi Delta_qp),
s = scattering strength relative to the unitary limit.
The microscopic check is a numerical renormalization group (NRG) run for the
symmetric Anderson model, with half bandwidth 1 and spin response d<S_z>/dh.
Its 18-site chain is not converged: at the same bare parameters, chains of
22 or more sites give a T^2 coefficient of about 5.86 to 5.89, which is 3 to 4%
below pi^4/16. Closer agreement on the short chain is accidental.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh
from scipy.special import expit

pi = np.pi
coefficient = pi**4 / 16

# ---------- NRG for the symmetric Anderson model ----------
LAM = 4.0                 # logarithmic discretization
SITES = 18                # impurity orbital plus 17 chain sites
KEEP = 380
U_BARE, DELTA_BARE = 0.2, 0.02
disc = 0.5 * (1 + 1 / LAM) / (1 - 1 / LAM) * np.log(LAM)
v_bare = np.sqrt(2 * DELTA_BARE * disc / pi)
k = np.arange(SITES - 2)
hops = (0.5 * (1 + 1 / LAM) * LAM**(-k / 2) * (1 - LAM**(-k - 1.0))
        / np.sqrt((1 - LAM**(-2.0 * k - 1)) * (1 - LAM**(-2.0 * k - 3))))

# one-site basis: empty, up, down, up+down
c_up = np.zeros((4, 4))
c_up[0, 1] = c_up[2, 3] = 1
c_dn = np.zeros((4, 4))
c_dn[0, 2] = 1
c_dn[1, 3] = -1
site_up = np.array([0, 1, 0, 1])
site_dn = np.array([0, 0, 1, 1])


def nrg(field):
    """Labels and energies of low states, and <S_z> of the impurity."""
    n_up, n_dn = site_up.copy(), site_dn.copy()
    spin = np.diag((n_up - n_dn) / 2.0)
    energy = U_BARE / 2 * (n_up + n_dn - 1.0)**2 - field * np.diag(spin)
    last_ops = [c_up, c_dn]
    for hop in np.concatenate(([v_bare], hops)):
        old = len(energy)
        parity = (-1.0)**(n_up + n_dn)
        ham = np.diag(np.repeat(energy, 4))
        for op, c_new in zip(last_ops, (c_up, c_dn)):
            term = hop * np.kron(op.T * parity[None, :], c_new)
            ham += term
            ham += term.T
        all_up = (n_up[:, None] + site_up).ravel()
        all_dn = (n_dn[:, None] + site_dn).ravel()
        label = 1000 * all_up + all_dn
        values = np.zeros(4 * old)
        vectors = np.zeros((4 * old, 4 * old))
        for key in np.unique(label):
            idx = np.flatnonzero(label == key)
            w, v = eigh(ham[np.ix_(idx, idx)])
            values[idx] = w
            vectors[np.ix_(idx, idx)] = v
        order = np.argsort(values)
        sorted_values = values[order] - values[order[0]]
        count = min(KEEP, len(order))
        if count < len(order):      # do not cut through a multiplet
            while (sorted_values[count] - sorted_values[count - 1]
                   < 1e-6 * sorted_values[count]):
                count -= 1
        order = order[:count]
        energy = sorted_values[:count]
        n_up, n_dn = all_up[order], all_dn[order]
        basis = vectors[:, order]
        cube = basis.reshape(old, 4, count)
        last_ops = []
        for c_new in (c_up, c_dn):
            moved = np.einsum('st,rtk->rsk', c_new, cube)
            moved = moved * parity[:, None, None]
            last_ops.append(basis.T @ moved.reshape(4 * old, count))
        turned = np.tensordot(spin, cube, axes=(1, 0))
        spin = basis.T @ turned.reshape(4 * old, count)
    return n_up, n_dn, energy, spin[0, 0]


n_up, n_dn, levels, moment_zero = nrg(0.0)
half = SITES // 2
assert n_up[0] == half and n_dn[0] == half
assert abs(moment_zero) < 1e-5
one_particle = levels[(n_up == half + 1) & (n_dn == half)].min()
two_particles = levels[(n_up == half + 1) & (n_dn == half + 1)].min()

# Resonant level that reproduces the one-particle excitation
chain = np.diag(hops, 1) + np.diag(hops, -1)
chain_e, chain_v = np.linalg.eigh(chain)
weight = chain_v[0]**2
v2_qp = one_particle / np.sum(weight / (one_particle - chain_e))
d_weight = 1 / (1 + v2_qp * np.sum(weight / (one_particle - chain_e)**2))
delta_qp = pi * v2_qp / (2 * disc)
u_qp = (two_particles - 2 * one_particle) / d_weight**2
pinning = u_qp / (pi * delta_qp)

test_field = 0.04 * delta_qp
chi_nrg = nrg(test_field)[3] / test_field
chi_ratio = chi_nrg * pi * delta_qp       # 1 if chi = alpha/pi
tk_nrg = 1 / (4 * chi_nrg)
coef_nrg = (pi * tk_nrg / delta_qp)**2 * (1 + 2 * pinning**2) / 3
print(f"NRG bare U, Delta (half bandwidth): {U_BARE}, {DELTA_BARE}")
print(f"NRG quasiparticle half width (half bandwidth): {delta_qp:.4e}")
print(f"NRG T_K from susceptibility (half bandw.): {tk_nrg:.4e}")
print(f"NRG U_qp/(pi Delta_qp), Kondo limit 1: {pinning:.3f}")
print(f"NRG chi*pi*Delta_qp, predicted 1: {chi_ratio:.3f}")
print(f"T^2 coefficient, NRG (chain not converged): {coef_nrg:.2f}")
assert abs(pinning - 1) < 0.06
assert abs(chi_ratio - 1) < 0.06
assert abs(coef_nrg / coefficient - 1) < 0.15

# ---------- collision integral and Green-function resistivity ----------
step = 0.75
grid = np.arange(-60, 60 + step / 2, step)
e1, e2 = np.meshgrid(grid, grid, indexing='ij')


def collision(x, temp):
    """Decay plus refilling integral, energies in k_B T.
    temp = k_B T/Delta_qp; temp = 0 gives a flat density of states."""
    e3 = x + e1 - e2
    f1, f2, f3 = expit(-e1), expit(-e2), expit(-e3)
    g1, g2, g3 = expit(e1), expit(e2), expit(e3)
    lorentz = 1 / ((1 + (temp * e1)**2) * (1 + (temp * e2)**2)
                   * (1 + (temp * e3)**2))
    return np.sum(lorentz * (g1 * f2 * f3 + f1 * g2 * g3)) * step**2


for x in (0.0, 1.3, 4.0):
    assert abs(collision(x, 0.0) / ((x * x + pi**2) / 2) - 1) < 1e-6
print(f"collision integral at eps=0 (k_B T)^2: {collision(0, 0):.4f}")

temp = 0.01                               # k_B T / Delta_qp
xs = np.arange(-25, 25.01, 0.5)
thermal = expit(xs) * expit(-xs)
interaction, peak_dos = pi, 1 / pi        # units of Delta_qp
decay = np.array([pi * interaction**2 * peak_dos**3 * temp**2
                  * collision(x, temp) for x in xs])


def green_coefficient(damping):
    """T^2 coefficient in units of T_K from the spectral function."""
    spectral = (1 + damping) / ((temp * xs)**2 + (1 + damping)**2)
    conductivity = np.sum(thermal / spectral) / np.sum(thermal)
    return (1 - 1 / conductivity) / temp**2 * (pi / 4)**2


coef_green = green_coefficient(decay)
coef_elastic = green_coefficient(0 * decay)
print(f"T^2 coefficient, pi^4/16: {coefficient:.4f}")
print(f"T^2 coefficient, Green function: {coef_green:.4f}")
print(f"T^2 coefficient, elastic part only: {coef_elastic:.4f}")
print(f"elastic share of the coefficient: {coef_elastic/coef_green:.4f}")
assert abs(coef_green / coefficient - 1) < 0.01
assert abs(coef_elastic / (coefficient / 3) - 1) < 0.01

# ---------- weak potential scattering ----------
phase_pot = 0.1


def s_matrix_resistivity(offset, t):
    """rho(T)/rho(0), t = k_B T * alpha, from the elastic S-matrix element."""
    loss = 2 * t**2 * (xs**2 + pi**2)
    kept = 1 - loss / 2
    strength = (1 - kept * np.cos(pi + 2 * offset + 2 * t * xs)) / 2
    sigma = np.sum(thermal / strength) / np.sum(thermal)
    return 1 / (sigma * np.cos(offset)**2)


t_small = 0.002
drop_pure = 1 - s_matrix_resistivity(0.0, t_small)
drop_pot = 1 - s_matrix_resistivity(phase_pot, t_small)
pot_factor = 1 + np.tan(phase_pot)**2 / 3
assert abs(drop_pure / (pi * t_small)**2 - 1) < 1e-3
# the shift from 1 is itself tested, not only the factor near 1
assert abs((drop_pot / drop_pure - 1) / (pot_factor - 1) - 1) < 0.05

# ---------- worked example ----------
T_K = 20.0                                # K
K_F = 13.5e9                              # 1/m
CONC = 1e-4                               # impurities per electron
hbar, charge, mass, kb = const.hbar, const.e, const.m_e, const.k
mu_b = const.physical_constants['Bohr magneton'][0]
to_nohm_cm = 1e11
density = K_F**3 / (3 * pi**2)
fermi_temp = (hbar * K_F)**2 / (2 * mass * kb)
rho0 = 4 * pi * hbar * CONC / (charge**2 * K_F)
# independent: momentum-transfer cross-section of a unitary s wave
amplitude = np.exp(1j * pi / 2) * np.sin(pi / 2) / K_F
sigma_tr = abs(amplitude)**2 * quad(
    lambda th: 2 * pi * np.sin(th) * (1 - np.cos(th)), 0, pi)[0]
rate = CONC * density * hbar * K_F / mass * sigma_tr
assert abs(mass * rate / (density * charge**2) / rho0 - 1) < 1e-9

alpha = pi / (4 * kb * T_K)
print(f"T_K (K): {T_K:.1f}")
print(f"k_F (1/nm): {K_F*1e-9:.1f}")
print(f"impurities per electron (ppm): {CONC*1e6:.0f}")
print(f"electron density (1/nm^3): {density*1e-27:.2f}")
print(f"Fermi temperature (K): {fermi_temp:.3e}")
print(f"k_B T_K (meV): {kb*T_K/charge*1e3:.4f}")
print(f"phase-shift slope alpha (rad/meV): {alpha*charge*1e-3:.4f}")
print(f"moment per field, g=2 (mu_B/T): {mu_b/(kb*T_K):.4f}")
print(f"unitary scattering time (ps): {1e12/rate:.3f}")
print(f"rho(0) (nanoohm cm): {rho0*to_nohm_cm:.3f}")
# Leading T^2 law only: at 2 K the next order in temperature raises rho by
# roughly 0.3 to 0.4 nanoohm cm, more than the digits printed.
for temperature in (0.5, 1.0, 2.0):
    factor = 1 - coefficient * (temperature / T_K)**2
    print(f"factor at {temperature} K: {factor:.5f}")
    print(f"rho at {temperature} K (nanoohm cm): "
          f"{rho0*factor*to_nohm_cm:.3f}")

# ---------- neglected effects at 1 K ----------
T_EX = 1.0
drop = coefficient * (T_EX / T_K)**2
print(f"T^2 drop at 1 K (nanoohm cm): {rho0*drop*to_nohm_cm:.4f}")
print(f"relative T^2 drop at 1 K: {drop:.5f}")
print(f"drop squared (next order is two to three times it): {drop**2:.2e}")
print(f"potential phase shift tried (rad): {phase_pot}")
print(f"coefficient factor from it: {pot_factor:.5f}")
print(f"rho(0) factor from it: {np.cos(phase_pot)**2:.4f}")

# Static spin response of free electrons, checked in Fourier space:
# its envelope at distance r is nu/(8 pi r^3), nu = states per spin.
u = np.arange(0.01, 2000, 0.02)
q_ratio = 0.5                             # q/(2 k_F)
transform = trapezoid((np.sin(u) - u * np.cos(u)) / u**2
                      * np.sin(q_ratio * u) / (q_ratio * u), u)
lindhard = 0.5 + (1 - q_ratio**2) / (4 * q_ratio) * np.log(
    (1 + q_ratio) / (1 - q_ratio))
assert abs(transform - lindhard) < 1e-3
dos = mass * K_F / (2 * pi**2 * hbar**2)
coupling = 1 / np.log(fermi_temp / T_K)   # rough, from the Kondo scale
distance = (3 / (4 * pi * CONC * density))**(1 / 3)
rkky = coupling**2 / (8 * pi * dos * distance**3) / kb
print(f"radius of sphere per impurity (nm): {distance*1e9:.2f}")
print(f"rough Kondo coupling nu*J: {coupling:.3f}")
print(f"rough impurity coupling at that radius (K): {rkky:.4f}")
assert rkky < 0.1 * T_K

DEBYE, RHO_ROOM = 300.0, 2000.0           # K, nanoohm cm (rough)


def bloch(temperature):
    top = min(DEBYE / temperature, 60.0)
    integral = quad(lambda z: z**5 * np.exp(-z) / (-np.expm1(-z))**2,
                    0, top)[0]
    return (temperature / DEBYE)**5 * integral


phonon = RHO_ROOM * bloch(T_EX) / bloch(300.0)
print(f"Debye temperature, rough (K): {DEBYE:.0f}")
print(f"host rho at 300 K, rough (nanoohm cm): {RHO_ROOM:.0f}")
print(f"phonon rho at 1 K (nanoohm cm): {phonon:.1e}")
assert phonon < 0.01 * rho0 * drop * to_nohm_cm

print("done: every assertion held")
```

Output:

```
NRG bare U, Delta (half bandwidth): 0.2, 0.02
NRG quasiparticle half width (half bandwidth): 1.2862e-03
NRG T_K from susceptibility (half bandw.): 1.0037e-03
NRG U_qp/(pi Delta_qp), Kondo limit 1: 1.007
NRG chi*pi*Delta_qp, predicted 1: 1.006
T^2 coefficient, NRG (chain not converged): 6.07
collision integral at eps=0 (k_B T)^2: 4.9348
T^2 coefficient, pi^4/16: 6.0881
T^2 coefficient, Green function: 6.0725
T^2 coefficient, elastic part only: 2.0287
elastic share of the coefficient: 0.3341
T_K (K): 20.0
k_F (1/nm): 13.5
impurities per electron (ppm): 100
electron density (1/nm^3): 83.10
Fermi temperature (K): 8.058e+04
k_B T_K (meV): 1.7235
phase-shift slope alpha (rad/meV): 0.4557
moment per field, g=2 (mu_B/T): 0.0336
unitary scattering time (ps): 1.117
rho(0) (nanoohm cm): 38.241
factor at 0.5 K: 0.99619
rho at 0.5 K (nanoohm cm): 38.096
factor at 1.0 K: 0.98478
rho at 1.0 K (nanoohm cm): 37.659
factor at 2.0 K: 0.93912
rho at 2.0 K (nanoohm cm): 35.913
T^2 drop at 1 K (nanoohm cm): 0.5820
relative T^2 drop at 1 K: 0.01522
drop squared (next order is two to three times it): 2.32e-04
potential phase shift tried (rad): 0.1
coefficient factor from it: 1.00336
rho(0) factor from it: 0.9900
radius of sphere per impurity (nm): 3.06
rough Kondo coupling nu*J: 0.120
rough impurity coupling at that radius (K): 0.0260
Debye temperature, rough (K): 300
host rho at 300 K, rough (nanoohm cm): 2000
phonon rho at 1 K (nanoohm cm): 4.3e-07
done: every assertion held
```
